# Overhauser field and dephasing time of a GaAs dot at large N: verification in Python

```python
# Result under test: an electron spin in a GaAs dot, coupled to nuclei of spin I
# by sum_k A_k S.I_k with A_k = A w_k and sum_k w_k = 1, has
#   full Overhauser field  B_max = A I / (|g| mu_B)
#   dephasing time (1/e)   T2*   = hbar sqrt(2N) / (A sqrt(I(I+1)/3))
# for random nuclei in a large external field, where N = 1 / sum_k w_k^2.
# Energies are in micro-eV, times in ns, fields in T unless labelled otherwise.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

hbar = const.hbar / const.e * 1e15          # micro-eV ns
mu_b = const.physical_constants["Bohr magneton in eV/T"][0] * 1e6
A_total = 90.0
N_dot = 1.0e6
g_abs = 0.44
I = 1.5
layers = 40


def sigma_formula(n):
    return A_total * np.sqrt(I * (I + 1) / (3 * n))


def t2_formula(n):
    return np.sqrt(2) * hbar / sigma_formula(n)


def lattice_dot(n, contrast=0.0):
    """Weights per nucleus in one layer, all layers being alike."""
    s = np.sqrt(n / (4 * np.pi * layers))
    half = int(np.ceil(7 * s))
    x = np.arange(-half, half + 1)
    r2 = x[:, None]**2 + x[None, :]**2
    w = np.exp(-r2 / (2 * s**2))
    w /= layers * w.sum()
    parity = (x[:, None] + x[None, :]) % 2
    couplings = w * (1 + contrast * (1 - 2 * parity))
    inside = layers * np.count_nonzero(r2 <= 2 * s**2)
    return s, w, couplings, inside


def log_coherence(t, couplings):
    """Log of the average over all nuclear states, valid before any zero."""
    x = A_total * couplings * t / hbar
    return layers * np.sum(np.log((np.cos(x / 2) + np.cos(1.5 * x)) / 2))


def t2_lattice(couplings):
    return brentq(lambda t: log_coherence(t, couplings) + 1, 0.1, 40.0,
                  xtol=1e-8)


# Lattice dot: participation number, contour count and decay time
width, weights, couplings, n_inside = lattice_dot(N_dot)
n_lattice = 1 / (layers * np.sum(weights**2))
t2_exact = t2_lattice(couplings)
assert abs(n_lattice / N_dot - 1) < 1e-6
assert abs(n_inside / (N_dot / 2) - 1) < 0.01
assert abs(t2_exact / t2_formula(N_dot) - 1) < 1e-4

t2_small = t2_lattice(lattice_dot(1e5)[2])
assert abs(t2_small / t2_formula(1e5) - 1) < 1e-4

# Two species with unequal couplings and the same average
delta = 0.2
t2_species = t2_lattice(lattice_dot(N_dot, delta)[2])
assert abs(t2_species * np.sqrt(1 + delta**2) / t2_formula(N_dot) - 1) < 1e-4

# Full S.I coupling with four nuclei; here hbar = 1 and total coupling = 1
m = np.array([1.5, 0.5, -0.5, -1.5])
nuc_z = np.diag(m)
nuc_plus = np.diag(np.sqrt(I * (I + 1) - m[1:] * (m[1:] + 1)), 1)
small_w = np.array([0.31, 0.27, 0.23, 0.19])
dim = 4**len(small_w)


def nuclear_sum(op):
    total = np.zeros((dim, dim))
    for k, wk in enumerate(small_w):
        left, right = np.eye(4**k), np.eye(4**(len(small_w) - k - 1))
        total += wk * np.kron(np.kron(left, op), right)
    return total


el_z = np.diag([0.5, -0.5])
el_plus = np.array([[0.0, 1.0], [0.0, 0.0]])
flip = np.kron(el_plus, nuclear_sum(nuc_plus).T)
hyperfine = np.kron(el_z, nuclear_sum(nuc_z)) + (flip + flip.T) / 2
S_plus = np.kron(el_plus, np.eye(dim))
S_x = (S_plus + S_plus.T) / 2
S_z = np.kron(el_z, np.eye(dim))
small_sigma = np.sqrt(np.sum(small_w**2) * np.mean(m**2))
times = np.linspace(0, 2, 41) / small_sigma
product = np.ones_like(times)
for wk in small_w:
    product *= np.mean(np.cos(np.outer(times, wk * m)), axis=1)


def solve_small(zeeman):
    energy, vec = np.linalg.eigh(zeeman * S_z + hyperfine)
    matrix = (vec.T @ S_plus @ vec) * (vec.T @ S_x @ vec).T
    signal = []
    for t in times:
        phase = np.exp(1j * energy * t)
        signal.append(abs(2 / dim * (phase @ matrix @ phase.conj())))
    error = np.max(np.abs(np.array(signal) - np.abs(product)))
    return energy, vec, error


field_ratio = 50.0
zeeman = field_ratio * small_sigma
energy, vec, error_high = solve_small(zeeman)
error_zero = solve_small(0.0)[2]
assert error_high < 0.01
assert error_zero > 0.1

# Lowest and highest levels both have all nuclei up, electron down and up
assert vec[dim, 0]**2 > 0.99 and vec[0, -1]**2 > 0.99
polarized_shift = energy[-1] - energy[0] - zeeman
assert abs(polarized_shift / I - 1) < 0.01

# Worked example
sigma = sigma_formula(N_dot)
full_energy = A_total * I
B_max = full_energy / (g_abs * mu_b)
B_random = sigma / (g_abs * mu_b)
ratio = np.sqrt((I + 1) / (3 * I * N_dot))
assert abs(B_random / B_max / ratio - 1) < 1e-12

print(f"total coupling A = {A_total:.1f} micro-eV")
print(f"participation number N = {N_dot:.3e}")
print(f"nuclear spin I = {I:.1f}")
print(f"size of g factor = {g_abs:.2f}")
print(f"hbar = {hbar:.5f} micro-eV ns")
print(f"Bohr magneton = {mu_b:.4f} micro-eV/T")
print(f"mean square of I_z = {np.mean(m**2):.4f}")
print(f"full Overhauser energy A I = {full_energy:.2f} micro-eV")
print(f"full Overhauser field = {B_max:.3f} T")
print(f"random energy sigma = {sigma:.5f} micro-eV")
print(f"random field sigma_B = {1e3 * B_random:.3f} mT")
print(f"random over full field = {ratio:.3e}")
print(f"hbar/sigma = {hbar / sigma:.3f} ns")
print(f"T2* from formula = {t2_formula(N_dot):.3f} ns")
print(f"T2* from lattice product = {t2_exact:.3f} ns")
for t in (2.0, 5.0, 10.0, 20.0):
    exact = np.exp(log_coherence(t, couplings))
    gauss = np.exp(-(t / t2_formula(N_dot))**2)
    print(f"coherence at {t:.0f} ns: product {exact:.5f}, Gaussian {gauss:.5f}")
print(f"lattice dot: layers = {layers}")
print(f"lattice dot: width s = {width:.2f} site spacings")
print(f"lattice dot: N from weights = {n_lattice:.4e}")
print(f"nuclei inside 1/e density contour = {n_inside:.4e}")
print(f"T2* for N = 2e6, formula = {t2_formula(2 * N_dot):.3f} ns")
print(f"T2* for N = 1e5, lattice product = {t2_small:.3f} ns")
print(f"species contrast delta = {delta:.2f}")
print(f"T2* with two species, lattice = {t2_species:.3f} ns")
print(f"four nuclei: Zeeman energy / sigma = {field_ratio:.0f}")
print(f"same ratio in the dot: field = {1e3 * field_ratio * B_random:.1f} mT")
print(f"four nuclei: largest coherence error, high field = {error_high:.5f}")
print(f"four nuclei: largest coherence error, zero field = {error_zero:.3f}")
print(f"four nuclei: polarized shift / A = {polarized_shift:.4f}")
print("all good")
```

It prints:

```
total coupling A = 90.0 micro-eV
participation number N = 1.000e+06
nuclear spin I = 1.5
size of g factor = 0.44
hbar = 0.65821 micro-eV ns
Bohr magneton = 57.8838 micro-eV/T
mean square of I_z = 1.2500
full Overhauser energy A I = 135.00 micro-eV
full Overhauser field = 5.301 T
random energy sigma = 0.10062 micro-eV
random field sigma_B = 3.951 mT
random over full field = 7.454e-04
hbar/sigma = 6.541 ns
T2* from formula = 9.251 ns
T2* from lattice product = 9.251 ns
coherence at 2 ns: product 0.95434, Gaussian 0.95434
coherence at 5 ns: product 0.74667, Gaussian 0.74667
coherence at 10 ns: product 0.31083, Gaussian 0.31083
coherence at 20 ns: product 0.00933, Gaussian 0.00933
lattice dot: layers = 40
lattice dot: width s = 44.60 site spacings
lattice dot: N from weights = 1.0000e+06
nuclei inside 1/e density contour = 5.0068e+05
T2* for N = 2e6, formula = 13.083 ns
T2* for N = 1e5, lattice product = 2.925 ns
species contrast delta = 0.20
T2* with two species, lattice = 9.071 ns
four nuclei: Zeeman energy / sigma = 50
same ratio in the dot: field = 197.5 mT
four nuclei: largest coherence error, high field = 0.00072
four nuclei: largest coherence error, zero field = 0.308
four nuclei: polarized shift / A = 1.5065
all good
```
